# The Szigeti relation between ionic charges in cubic diatomic crystals: test program

```python
"""
Szigeti relation for a cubic diatomic crystal:
    Z_born = e_szigeti * (eps_inf + 2) / 3
Z_born     : cell dipole per relative ion displacement, zero macroscopic field
e_szigeti  : the same derivative at zero LOCAL field
eps_inf    : relative permittivity with the ions clamped
The microscopic tests use Gaussian-type model units (4 pi eps0 = 1).
They use Ewald sums over displaced point charges and induced dipoles.
The worked example uses SI constants and rough values typical of MgO.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import erfc

PI = np.pi
axis = np.arange(-4, 5)
INDEX = np.array(np.meshgrid(axis, axis, axis)).reshape(3, -1).T


def lattice_potential(cell, s):
    """Potential of unit charges on a lattice, and its first and second
    z-derivatives at s, with zero average field. At s = 0 the charge
    sitting there is left out."""
    volume = abs(np.linalg.det(cell))
    eta = np.sqrt(PI) / volume ** (1 / 3)
    d = s - INDEX @ cell
    r = np.linalg.norm(d, axis=1)
    on_site = np.linalg.norm(s) < 1e-12
    keep = r > 1e-12
    d, r = d[keep], r[keep]
    gauss = 2 * eta / np.sqrt(PI) * np.exp(-(eta * r) ** 2)
    f = erfc(eta * r) / r
    f1 = -(f + gauss) / r
    f2 = 2 * f / r**2 + gauss * (2 / r**2 + 2 * eta**2)
    waves = INDEX[np.any(INDEX != 0, axis=1)]
    g = 2 * PI * waves @ np.linalg.inv(cell).T
    g2 = np.sum(g**2, axis=1)
    w = 4 * PI / volume * np.exp(-g2 / (4 * eta**2)) / g2
    phase = g @ s
    z = d[:, 2]
    phi = f.sum() + (w * np.cos(phase)).sum() - PI / (volume * eta**2)
    dphi = (f1 * z / r).sum() - (w * g[:, 2] * np.sin(phase)).sum()
    ddphi = ((f2 - f1 / r) * z**2 / r**2 + f1 / r).sum()
    ddphi -= (w * g[:, 2] ** 2 * np.cos(phase)).sum()
    if on_site:
        phi -= 2 * eta / np.sqrt(PI)
        ddphi += 4 * eta**3 / (3 * np.sqrt(PI))
    return phi, dphi, ddphi


class PolarizableCrystal:
    """Ions of charge +1 and -1, unequal polarizabilities, a spring, and a
    short-range coupling of displacement to the anion dipole."""

    def __init__(self, cell, tau):
        self.cell = np.array(cell, float)
        self.tau = np.array(tau, float)
        self.volume = abs(np.linalg.det(self.cell))
        self.alpha = np.array([0.015, 0.080]) * self.volume
        self.spring = 9.0 / self.volume
        self.overlap = 0.2 / self.alpha[1]
        self.t_self = lattice_potential(self.cell, np.zeros(3))[2]

    def respond(self, u, field, long_range=True):
        """Cell dipole and enthalpy at displacement u, macroscopic field."""
        phi = dphi = t_cross = t_self = 0.0
        if long_range:
            s = self.tau + np.array([0.0, 0.0, u])
            phi, dphi, t_cross = lattice_potential(self.cell, s)
            t_self = self.t_self
        matrix = np.diag(1 / self.alpha)
        matrix = matrix - np.array([[t_self, t_cross], [t_cross, t_self]])
        drive = np.array([dphi + field, dphi + field - self.overlap * u])
        dipoles = np.linalg.solve(matrix, drive)
        enthalpy = 0.5 * self.spring * u**2 - phi - u * field
        enthalpy -= 0.5 * drive @ dipoles
        return u + dipoles.sum(), enthalpy


H = 1e-3       # displacement step, model units
FIELD = 1e-3   # field step, model units


def dipole_per_displacement(c, long_range=True):
    up = c.respond(H, 0.0, long_range)[0]
    down = c.respond(-H, 0.0, long_range)[0]
    return (up - down) / (2 * H)


def clamped_permittivity(c):
    change = c.respond(0.0, FIELD)[0] - c.respond(0.0, -FIELD)[0]
    return 1 + 4 * PI * change / (2 * FIELD * c.volume)


def curvature(c, long_range=True):
    e = [c.respond(x, 0.0, long_range)[1] for x in (-H, 0.0, H)]
    return (e[0] - 2 * e[1] + e[2]) / H**2


def slope(c, u, field):
    high = c.respond(u + H, field)[1]
    low = c.respond(u - H, field)[1]
    return (high - low) / (2 * H)


def close(a, b, rel=5e-4):
    # finite steps leave relative errors of order 1e-4 or less
    return abs(a - b) <= rel * abs(b)


fcc = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)
cubic = 1.3 * np.eye(3)
crystals = {
    "rocksalt": PolarizableCrystal(fcc, [1, 1, 1]),
    "zincblende": PolarizableCrystal(fcc, [0.5, 0.5, 0.5]),
    "CsCl type": PolarizableCrystal(cubic, [0.65, 0.65, 0.65]),
}
print("MICROSCOPIC TEST (model units, ion charge 1)")
for name, c in crystals.items():
    t_cross = lattice_potential(c.cell, c.tau)[2]
    own = c.t_self * c.volume / (4 * PI)
    other = t_cross * c.volume / (4 * PI)
    assert abs(own - 1 / 3) < 1e-8 and abs(other - 1 / 3) < 1e-8
    born = dipole_per_displacement(c)
    szigeti = dipole_per_displacement(c, long_range=False)
    eps_inf = clamped_permittivity(c)
    assert close(born, szigeti * (eps_inf + 2) / 3)
    force_charge = -(slope(c, 0, FIELD) - slope(c, 0, -FIELD)) / (2 * FIELD)
    assert close(force_charge, born)
    k_bare = curvature(c, long_range=False)
    k_to = curvature(c)
    softening = 4 * PI * szigeti**2 * (eps_inf + 2) / (9 * c.volume)
    assert close(k_to, k_bare - softening)
    relaxed = brentq(lambda u: slope(c, u, FIELD), -0.02, 0.02, xtol=1e-13)
    p_static = c.respond(relaxed, FIELD)[0]
    eps_s = 1 + 4 * PI * p_static / (c.volume * FIELD)
    assert close(eps_s - eps_inf, 4 * PI * born**2 / (c.volume * k_to))
    assert close(k_bare, k_to * (eps_s + 2) / (eps_inf + 2))
    # longitudinal mode: the field that makes E + 4 pi P vanish
    e_long = -4 * PI * c.respond(H, 0.0)[0] / (c.volume * eps_inf)
    k_lo = slope(c, H, e_long) / H
    assert close(k_lo / k_to, eps_s / eps_inf)
    print(f"{name}: field factors own {own:.6f}, other {other:.6f}")
    print(f"  e_s {szigeti:.4f}, eps_inf {eps_inf:.4f}, eps_s {eps_s:.4f}")
    print(f"  Born charge: direct {born:.4f}, "
          f"formula {szigeti * (eps_inf + 2) / 3:.4f}")

stretched = PolarizableCrystal(np.diag([1.3, 1.3, 1.56]), [0.65, 0.65, 0.78])
born_t = dipole_per_displacement(stretched)
rule_t = dipole_per_displacement(stretched, False)
rule_t *= (clamped_permittivity(stretched) + 2) / 3
assert abs(born_t / rule_t - 1) > 0.02
print("Tetragonal CsCl type, c/a = 1.2, along c:")
print(f"  Born charge: direct {born_t:.4f}, cubic formula {rule_t:.4f}")

# ---------------- worked example, rough values typical of MgO -------------
a_nm, eps_inf, eps_s, to_mev = 0.42, 3.0, 9.8, 50.0
mass_cation, mass_anion = 24.3, 16.0     # atomic mass units
e, eps0, hbar = sc.e, sc.epsilon_0, sc.hbar
volume = (a_nm * 1e-9) ** 3 / 4
mu_u = mass_cation * mass_anion / (mass_cation + mass_anion)
mu = mu_u * sc.atomic_mass
omega = to_mev * 1e-3 * e / hbar
k_to = mu * omega**2
born = np.sqrt((eps_s - eps_inf) * eps0 * volume * k_to)
szigeti = 3 * born / (eps_inf + 2)
k_bare = k_to * (eps_s + 2) / (eps_inf + 2)
alpha = 3 * eps0 * volume * (eps_inf - 1) / (eps_inf + 2)
lo_mev = to_mev * np.sqrt(eps_s / eps_inf)


def iterate(field, factor, fixed_u=None):
    """Self-consistent polarization with local field E + factor*P/eps0."""
    p = 0.0
    for _ in range(400):
        local = field + factor * p / eps0
        u = szigeti * local / k_bare if fixed_u is None else fixed_u
        p = (szigeti * u + alpha * local) / volume
    return p, u, local


mv_cm = 1e8                              # V/m in one MV/cm
p_tot, u_field, e_local = iterate(mv_cm, 1 / 3)
assert close(p_tot, eps0 * (eps_s - 1) * mv_cm, 1e-9)
assert close(u_field, born * mv_cm / k_to, 1e-9)
assert close(e_local, (eps_s + 2) / 3 * mv_cm, 1e-9)
p_clamped = iterate(mv_cm, 1 / 3, fixed_u=0.0)[0]
assert close(p_clamped, eps0 * (eps_inf - 1) * mv_cm, 1e-9)
# general local-field factor, tested at one half of the Lorentz value
eps_half = 1 + iterate(mv_cm, 1 / 6, fixed_u=0.0)[0] / (eps0 * mv_cm)
born_half = iterate(0.0, 1 / 6, fixed_u=1e-12)[0] * volume / 1e-12
assert close(born_half, szigeti * (1 + (eps_half - 1) / 6), 1e-9)

print("EXAMPLE (rough inputs typical of MgO)")
print(f"lattice constant {a_nm:.2f} nm, cell volume {volume*1e27:.5f} nm^3")
print(f"eps_inf {eps_inf:.1f}, eps_s {eps_s:.1f}, TO energy {to_mev:.1f} meV")
print(f"masses {mass_cation:.1f} and {mass_anion:.1f} u, reduced {mu_u:.3f} u")
print(f"TO angular frequency {omega:.4e} rad/s")
print(f"TO stiffness {k_to:.2f} N/m, bare spring K {k_bare:.2f} N/m")
print(f"Born charge {born/e:.3f} e = {born:.3e} C")
print(f"amplification (eps_inf+2)/3 = {(eps_inf+2)/3:.4f}")
print(f"Szigeti charge {szigeti/e:.3f} e = {szigeti:.3e} C")
print(f"polarizability volume {alpha/(4*PI*eps0)*1e27:.5f} nm^3")
print(f"LO energy {lo_mev:.1f} meV")
print("At a macroscopic field of 1 MV/cm:")
print(f"  local field {e_local/mv_cm:.3f} MV/cm")
print(f"  relative ion displacement {u_field*1e12:.3f} pm")
print(f"  polarization {p_tot*100:.4f} uC/cm2")
print(f"  clamped-ion part {p_clamped*100:.4f} uC/cm2")
print(f"  part due to displacement {(p_tot-p_clamped)*100:.4f} uC/cm2")

# ---------------- size of neglected effects ------------------------------
print("NEGLECTED EFFECTS")
for label, factor in (("0", 0.0), ("1/6", 1 / 6), ("1/3", 1 / 3)):
    value = born / (1 + factor * (eps_inf - 1)) / e
    print(f"  e_s for local-field factor {label}: {value:.3f} e")

rho = 0.03e-9                            # rough repulsion range, m
spacing = a_nm * 1e-9 / 2
neighbours = np.vstack([np.eye(3), -np.eye(3)])
nodes, weights = np.polynomial.hermite_e.hermegauss(9)
weights = weights / weights.sum()
cloud = np.array(np.meshgrid(nodes, nodes, nodes)).reshape(3, -1).T
cloud_w = np.einsum("i,j,k->ijk", weights, weights, weights).ravel()


def repulsive_stiffness(distance, variance, offset=0.0):
    """Sum over six neighbours of the xx-curvature of
    exp(-(r - spacing)/rho), averaged over the position of an ion
    with Gaussian spread of the given variance per axis."""
    position = np.sqrt(variance) * cloud + np.array([offset, 0.0, 0.0])
    total = 0.0
    for n in neighbours:
        d = position - distance * n
        r = np.linalg.norm(d, axis=1)
        v = np.exp(-(r - spacing) / rho)
        c2 = (d[:, 0] / r) ** 2
        total += cloud_w @ (v / rho**2 * c2 - v / (rho * r) * (1 - c2))
    return total


def spread(temperature):
    x = hbar * omega / (2 * sc.k * temperature)
    return hbar / (2 * mu * omega) / np.tanh(x)


def lattice_part(stiffness, vol):
    soft = stiffness - szigeti**2 * (eps_inf + 2) / (9 * eps0 * vol)
    return born**2 / (eps0 * vol * soft)


base = lattice_part(k_bare, volume)
assert close(base, eps_s - eps_inf, 1e-9)
cold, hot = spread(300.0), spread(400.0)
reference = repulsive_stiffness(spacing, cold)
k_hot = k_bare * repulsive_stiffness(spacing, hot) / reference
shift_hot = 100 * (lattice_part(k_hot, volume) / base - 1)
expansion = 1e-5                         # rough linear expansion, 1/K
stretch = 1 + expansion * 100.0
k_exp = k_bare * repulsive_stiffness(spacing * stretch, cold) / reference
shift_exp = 100 * (lattice_part(k_exp, volume * stretch**3) / base - 1)
print(f"  repulsion range {rho*1e9:.2f} nm, expansion {expansion:.0e} /K")
print(f"  rms displacement per axis: 300 K {np.sqrt(cold)*1e12:.2f} pm, "
      f"400 K {np.sqrt(hot)*1e12:.2f} pm")
print("  model change of eps_s - eps_inf from 300 K to 400 K (spread at TO frequency; eps_inf and charges held fixed):")
print(f"    even-order stiffening {shift_hot:+.2f} %")
print(f"    thermal expansion {shift_exp:+.2f} %")
still = repulsive_stiffness(spacing, 0.0)
for strength in (1.0, 10.0):
    k_f = k_bare * repulsive_stiffness(spacing, 0.0, strength * u_field)
    shift = 100 * (lattice_part(k_f / still, volume) / base - 1)
    print(f"  repulsion-only change of eps_s - eps_inf, field along cube axis, displacement taken linear in field, {strength:.0f} MV/cm: {shift:+.4f} %")
gap_ev = 7.5                             # rough band gap, eV
lag = (to_mev * 1e-3 / gap_ev) ** 2
print(f"  electronic lag (TO energy/gap)^2, gap {gap_ev:.1f} eV: {lag:.1e}")
print("tests ok")
```

Output:

```
MICROSCOPIC TEST (model units, ion charge 1)
rocksalt: field factors own 0.333333, other 0.333333
  e_s 0.8000, eps_inf 2.9829, eps_s 8.4651
  Born charge: direct 1.3288, formula 1.3288
zincblende: field factors own 0.333333, other 0.333333
  e_s 0.8000, eps_inf 2.9829, eps_s 8.4647
  Born charge: direct 1.3288, formula 1.3288
CsCl type: field factors own 0.333333, other 0.333333
  e_s 0.8000, eps_inf 2.9829, eps_s 8.4647
  Born charge: direct 1.3288, formula 1.3288
Tetragonal CsCl type, c/a = 1.2, along c:
  Born charge: direct 1.6129, cubic formula 1.2609
EXAMPLE (rough inputs typical of MgO)
lattice constant 0.42 nm, cell volume 0.01852 nm^3
eps_inf 3.0, eps_s 9.8, TO energy 50.0 meV
masses 24.3 and 16.0 u, reduced 9.648 u
TO angular frequency 7.5963e+13 rad/s
TO stiffness 92.44 N/m, bare spring K 218.17 N/m
Born charge 2.004 e = 3.211e-19 C
amplification (eps_inf+2)/3 = 1.6667
Szigeti charge 1.202 e = 1.926e-19 C
polarizability volume 0.00177 nm^3
LO energy 90.4 meV
At a macroscopic field of 1 MV/cm:
  local field 3.933 MV/cm
  relative ion displacement 0.347 pm
  polarization 0.7792 uC/cm2
  clamped-ion part 0.1771 uC/cm2
  part due to displacement 0.6021 uC/cm2
NEGLECTED EFFECTS
  e_s for local-field factor 0: 2.004 e
  e_s for local-field factor 1/6: 1.503 e
  e_s for local-field factor 1/3: 1.202 e
  repulsion range 0.03 nm, expansion 1e-05 /K
  rms displacement per axis: 300 K 7.61 pm, 400 K 8.36 pm
  model change of eps_s - eps_inf from 300 K to 400 K (spread at TO frequency; eps_inf and charges held fixed):
    even-order stiffening -0.92 %
    thermal expansion +0.85 %
  repulsion-only change of eps_s - eps_inf, field along cube axis, displacement taken linear in field, 1 MV/cm: -0.0252 %
  repulsion-only change of eps_s - eps_inf, field along cube axis, displacement taken linear in field, 10 MV/cm: -2.4641 %
  electronic lag (TO energy/gap)^2, gap 7.5 eV: 4.4e-05
tests ok
```
